**RRKM rates $k(E,J)$ for symmetric tops with active or adiabatic $K$**

With $X=J(J+1)$, rotational energy $R=BX+(A-B)K^2$, threshold $E_0$, reactant density $\rho$ and transition-state count $N^\ddagger$ (suffix t in the code), the adiabatic rate is $cN^\ddagger(E-E_0-R^\ddagger)/\rho(E-R)$, and the active rate sums numerator and denominator over $K$. At fixed total energy $E$ rotation accelerates dissociation when $R^\ddagger/R<T^\ddagger/T=\beta/\beta^\ddagger$, with $\beta=d\ln\rho/dE$ and $\beta^\ddagger=d\ln N^\ddagger/dE$; this holds to first order (for active $K$ with $R$ and $R^\ddagger$ averaged over $K$) and exactly, with $T^\ddagger/T=1-E_0/E$, for classical oscillators and adiabatic $K$. The program asserts the rotor levels against diagonalization, the Beyer–Swinehart counts against enumeration and contour inversion of the partition function, the flux integral against the count, and the classical criterion on random prolate and oblate tops. It asserts the hypergeometric, incomplete-beta and large-$J$ forms, the slope formula, the crossover energies and the accelerating range of $K^2/X$ against explicit $K$ sums, finite differences and root-finding. For a $K$-mixing rate $\gamma$ it asserts the secular equation and the large-$\gamma$ expansion of the slowest decay rate $\lambda$ against diagonalization, the survival bound against the matrix exponential, and, for a Morse model, the envelope relation of a variational transition state. The quantum rates use level counts broadened by a Gaussian of width 300 cm⁻¹; the steps of unbroadened counts can reverse small changes with $J$. With this broadening, for the model prolate top at $E=35000$ cm⁻¹ the output shows $T^\ddagger/T=0.493$, an active rate that falls to $0.729\,k_0$ at $J=51$ and passes $k_0=k(E,0)$ at $J=131$, and a $K=0$ rate that rises throughout. At $E=24000$ cm⁻¹ both rates fall with $J$, and the quantum $K=0$ crossover lies near 27700 cm⁻¹.

## Program and output

```python
# RRKM k(E,J) for symmetric tops, energies in cm^-1. X=J(J+1), L=J+1/2,
# R = B X + a K^2, a = A-B; suffix t = transition state; E0 = threshold.
#   adiabatic k(E,J,K) = c Nt(E-E0-Rt)/rho(E-R);  active k(E,J) = c sum_K Nt / sum_K rho
# beta = dln rho/dE, betat = dln Nt/dE. To first order in R and Rt
# (averaged over K if K is active) rotation accelerates iff Rt/R < beta/betat = Tt/T
# (classical oscillators: tau = 1-E0/E, exact for adiabatic K).
# Active slope: dln k/dX = B<beta> - Bt<betat> + (pt(L)-p(L))/L.
# Quantum counts: exact harmonic levels broadened by a Gaussian of width sig.
import numpy as np, mpmath as mp
from math import factorial, sqrt, pi, log
from scipy.constants import c, h, k as kB
from scipy.special import ndtr, beta as Beta, betainc, hyp2f1
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad
from scipy.linalg import expm

ccm = 100*c; c2 = h*ccm/kB
A, B, At, Bt, E0, sig = 5.0, 0.40, 5.0, 0.15, 20000.0, 300.0
pro = (A, B, At, Bt); obl = (0.2, 0.4, 0.15, 0.3)
a, at = A-B, At-Bt
nu = [3000, 3000, 2900, 1400, 1400, 1300, 1000, 1000, 700]
nut = [3000, 3000, 2900, 1400, 1400, 1000, 400, 400]
n = len(nu)-1; Eh, El = 35000.0, 24000.0
close = lambda x, y, t: abs(x-y) <= t*abs(y)
rot = lambda A_, B_, J, K: B_*J*(J+1)+(A_-B_)*np.asarray(K, float)**2

# rotor levels: symmetry axis along x, diagonalized in the Jz basis
for J, (A_, B_) in ((7, (5.0, 0.4)), (12, (0.2, 0.4))):
    m = np.arange(-J, J+1.0)
    Jp = np.diag(np.sqrt(J*(J+1)-m[:-1]*(m[:-1]+1)), -1)
    Jx, Jy, Jz = (Jp+Jp.T)/2, (Jp-Jp.T)/2j, np.diag(m)
    ev = np.linalg.eigvalsh(A_*Jx@Jx+B_*(Jy@Jy+Jz@Jz))
    assert np.allclose(ev, np.sort(rot(A_, B_, J, m)), atol=1e-9)
    assert close(ev.mean(), J*(J+1)*(A_+2*B_)/3, 1e-12)

# state counts
grid = np.arange(0, 45001, 100.0)
def beyer(fr):
    g = np.zeros(len(grid)); g[0] = 1
    for v in fr:
        for i in range(v//100, len(g)): g[i] += g[i-v//100]
    return g
def brute(fr, e):
    return 1 if not fr else sum(brute(fr[1:], e-q*fr[0]) for q in range(e//fr[0]+1))
g, gt = beyer(nu), beyer(nut)
assert g[:61].sum() == brute(nu, 6000) and gt[:61].sum() == brute(nut, 6000)
def sm(gg, e, order):  # order 0: N, 1: rho, 2: rho'
    u = (np.asarray(e, float)[..., None]-grid)/sig
    if order == 0: return ndtr(u)@gg
    w = np.exp(-u*u/2)/(sig*sqrt(2*pi))
    return w@gg if order == 1 else (-u*w/sig)@gg
def contour(fr, e, order, b):  # inverse Laplace transform of the partition function
    dt = 1e-5; z = b+1j*dt*np.arange(-3000, 3001)
    f = np.exp(z*e+z*z*sig*sig/2)*z**(order-1)
    for v in fr: f = f/(1-np.exp(-z*v))
    return f.sum().real*dt/(2*pi)
for o in (0, 1, 2):
    assert close(sm(g, Eh, o), contour(nu, Eh, o, 2e-4), 1e-8)
    assert close(sm(gt, Eh-E0, o), contour(nut, Eh-E0, o, 4e-4), 1e-8)
assert close(float(mp.invertlaplace(lambda z: z**-(n+1), 15, method='talbot')), 15.0**n/factorial(n), 1e-6)
mass = 3.0  # one-way flux through the dividing surface equals the count
flux = quad(lambda p: p/mass*float(sm(gt, 8000-p*p/(2*mass), 1)), 0, sqrt(2*mass*11000), limit=400)[0]
assert close(flux, sm(gt, 8000.0, 0), 1e-6)

# classical oscillators
nucl = ccm*np.prod(np.array(nu, float))/np.prod(np.array(nut, float))
pw = lambda e: np.maximum(e, 0.0)**n
kad_c = lambda E, J, K, P: nucl*pw(E-E0-rot(P[2], P[3], J, K))/pw(E-rot(P[0], P[1], J, K))
def kact_c(E, J, P):
    K = np.arange(-J, J+1)
    return nucl*pw(E-E0-rot(P[2], P[3], J, K)).sum()/pw(E-rot(P[0], P[1], J, K)).sum()
rng = np.random.default_rng(1); up = down = 0
for _ in range(4000):
    P = 10**rng.uniform(-1, 0.8, 4); E = rng.uniform(21000, 60000)
    J = int(rng.integers(1, 90)); K = int(rng.integers(0, J+1))
    R, Rt = rot(P[0], P[1], J, K), rot(P[2], P[3], J, K)
    if R >= E: continue
    faster = kad_c(E, J, K, P) > kad_c(E, 0, 0, P)
    assert faster == (Rt/R < 1-E0/E)
    up += int(faster); down += int(not faster)
assert up > 200 and down > 200
tau = 1-E0/Eh; cone_c = (tau*B-Bt)/(at-tau*a)
Kr = brentq(lambda K: kad_c(Eh, 60, K, pro)/kad_c(Eh, 0, 0, pro)-1, 0, 40)
assert close(Kr**2/3660, cone_c, 1e-8)
for a_, e_, J in ((a, 34000., 10), (at, 14860., 30), (-0.2, 30000., 100), (-0.15, 12000., 100)):
    L = J+0.5; s_ = pw(e_-a_*np.arange(-J, J+1.0)**2).sum()
    I = 2*L*e_**n*hyp2f1(-n, 0.5, 1.5, a_*L*L/e_)
    assert close(s_, I, 1e-3)
    assert close(s_, I+2*n*a_*L*(e_-a_*L*L)**(n-1)/12, 1e-6)
    if a_ > 0:
        assert close(I, e_**(n+.5)/sqrt(a_)*Beta(.5, n+1)*betainc(.5, n+1, a_*L*L/e_), 1e-10)
for J in (100, 150):
    X = J*(J+1)
    assert close(kact_c(Eh, J, pro), nucl*sqrt(a/at)*((Eh-E0-Bt*X)/(Eh-B*X))**(n+.5), 1e-6)
Ec_large, Ec_small = E0/(1-Bt/B), E0/(1-(At+2*Bt)/(A+2*B))
assert close(brentq(lambda E: log(kact_c(E, 120, pro)/kact_c(E, 100, pro)), 25000, 45000), Ec_large, 1e-6)
assert close(brentq(lambda E: log(kact_c(E, 1, pro)/kact_c(E, 0, pro)), 1e5, 6e5), Ec_small, 1e-3)

# quantum counts
kad = lambda E, J, K: ccm*sm(gt, E-E0-rot(At, Bt, J, K), 0)/sm(g, E-rot(A, B, J, K), 1)
def kact(E, J, P=pro):
    K = np.arange(J+1); w = np.where(K == 0, 1.0, 2.0)
    return ccm*(w@sm(gt, E-E0-rot(P[2], P[3], J, K), 0))/(w@sm(g, E-rot(P[0], P[1], J, K), 1))
def slope(E, J, P=pro):
    K = np.arange(-J, J+1); L = J+0.5
    e, et = E-rot(P[0], P[1], J, K), E-E0-rot(P[2], P[3], J, K)
    S, St = sm(g, e, 1).sum(), sm(gt, et, 0).sum()
    edge = sm(gt, E-E0-rot(P[2], P[3], J, L), 0)/St-sm(g, E-rot(P[0], P[1], J, L), 1)/S
    return P[1]*sm(g, e, 2).sum()/S-P[3]*sm(gt, et, 1).sum()/St+edge/L
bet = lambda e: contour(nu, e, 2, 2e-4)/contour(nu, e, 1, 2e-4)
bett = lambda e: contour(nut, e, 1, 4e-4)/contour(nut, e, 0, 4e-4)
b, bt = bet(Eh), bett(Eh-E0); k0 = kact(Eh, 0)
s_small = (b*(A+2*B)-bt*(At+2*Bt))/3; s_K0 = b*B-bt*Bt
assert close(log(kact(Eh, 1)/k0)/2, s_small, 5e-3)
assert close(log(kad(Eh, 1, 0)/k0)/2, s_K0, 5e-3)
for J, P in ((20, pro), (100, pro), (60, obl)):
    assert close(log(kact(Eh, J+1, P)/kact(Eh, J-1, P))/(4*J+2), slope(Eh, J, P), 2e-2)
Eq = brentq(lambda E: bet(E)*B-bett(E-E0)*Bt, 22000, 40000)
assert close(brentq(lambda E: log(kad(E, 2, 0)/kad(E, 0, 0)), 22000, 40000), Eq, 1e-3)
cone_q = (b/bt*B-Bt)/(at-b/bt*a)
assert close(brentq(lambda K: log(kad(Eh, 10, K)/k0), 0, 10)**2/110, cone_q, 1e-2)
kh = np.array([kact(Eh, J) for J in range(201)]); Jmin = int(kh.argmin())
assert np.all(np.diff(kh[:Jmin+1]) < 0) and np.all(np.diff(kh[Jmin:]) > 0) and kh[-1] > k0
assert slope(Eh, Jmin-2) < 0 < slope(Eh, Jmin+2)
Jback = int(np.argmax(kh[1:] > k0))+1
assert np.all(np.diff(np.array([kad(Eh, J, 0) for J in range(0, 201, 5)])) > 0)
kl = np.array([kact(El, J) for J in range(101)])
assert np.all(np.diff(kl) < 0) and bet(El)/bett(El-E0) < Bt/B
dip = sqrt(a*bet(Eh-B*10100)/(at*bett(Eh-E0-Bt*10100))); dip_sum = kh[100]/kad(Eh, 100, 0)
assert close(dip_sum, dip, 3e-2)

# K mixing at J=60, rates in units of the active rate
K = np.arange(-60, 61); p = sm(g, Eh-rot(A, B, 60, K), 1); p /= p.sum()
kk = kad(Eh, 60, K)/kh[60]; var = p@(kk-1)**2; lam = {}
assert close(p@kk, 1.0, 1e-10)
for gam in (0.0, 0.1, 1.0, 10.0, 1000.0):
    M = -np.diag(kk)+gam*(np.outer(p, np.ones_like(p))-np.eye(len(p)))
    for t in (0.5, 2.0, 5.0): assert (expm(M*t)@p).sum() > np.exp(-t)
    if gam > 0:
        lam[gam] = -np.linalg.eigvals(M).real.max()
        root = brentq(lambda l: gam*(p/(gam+kk-l)).sum()-1, 0, min(1.0, (gam+kk.min())*(1-1e-12)), xtol=1e-14)
        assert close(lam[gam], root, 1e-7)
assert close((1-lam[1000.0])*1000, var, 1e-2)
shut = Eh-E0-rot(At, Bt, 60, K) < 0

# variational TS (K=0, classical): Morse D, al; B(r)=B/r^2; two bends ~ exp(-cb(r-1))
D, al, cb = 22000.0, 3.0, 1.5
avail = lambda r, X: Eh-D*(1-np.exp(-al*(r-1)))**2-B*X/r**2
def vts(X):
    o = minimize_scalar(lambda r: n*np.log(avail(r, X))+2*cb*(r-1), bounds=(1.3, 4), method='bounded', options={'xatol': 1e-10})
    return o.x, o.fun
r0, r1 = vts(0)[0], vts(10100)[0]; env = -B/r1**2*n/avail(r1, 10100)
assert close((vts(10120)[1]-vts(10080)[1])/40, env, 1e-4) and r1 < r0-0.01

print(f"A,B,At,Bt = {A},{B},{At},{Bt} cm^-1; a,at = {a:.2f},{at:.2f} cm^-1")
print(f"E0 = {E0:.0f}, sigma = {sig:.0f}, E high = {Eh:.0f}, E low = {El:.0f} cm^-1")
print("reactant modes (cm^-1):", *nu)
print("TS modes (cm^-1):", *nut)
print(f"c = {ccm:.6e} cm/s, hc/kB = {c2:.5f} cm K")
print(f"Bt/B = {Bt/B:.4f}; (At+2Bt)/(A+2B) = {(At+2*Bt)/(A+2*B):.4f}")
print(f"states up to 6000 cm^-1: reactant {g[:61].sum():.0f}, TS {gt[:61].sum():.0f}")
for E in (Eh, El):
    x, y = bet(E), bett(E-E0)
    print(f"E={E:.0f}: Nt = {sm(gt, E-E0, 0):.5g}, rho = {sm(g, E, 1):.5g} per cm^-1, k(J=0) = {kact(E, 0):.4e} s^-1")
    print(f"E={E:.0f}: beta = {x:.4e} cm, betat = {y:.4e} cm")
    print(f"E={E:.0f}: T = {c2/x:.0f} K, Tt = {c2/y:.0f} K, Tt/T = {x/y:.4f}, tau = {1-E0/E:.4f}")
print(f"broadening bias on k at E high, locally exponential counts = {np.exp((bt*bt-b*b)*sig**2/2):.4f}")
print(f"lifetime 1/k(J=0) at E high = {1e12/k0:.4f} ps")
print(f"small-J slope dlnk/dX: active {s_small:.4e}, K=0 {s_K0:.4e}")
for J in (20, 40, 60, 100, 150, 200):
    print(f"E high J={J}: BX = {B*J*(J+1):.0f} cm^-1, k/k0 active {kh[J]/k0:.4f}, K=0 {kad(Eh, J, 0)/k0:.4f}")
for J in (20, 40): print(f"E high J=K={J}: k/k0 = {kad(Eh, J, J)/k0:.4f}")
print(f"active minimum: J = {Jmin}, k = {kh[Jmin]:.4e} s^-1, k/k0 = {kh[Jmin]/k0:.4f}")
print(f"active k exceeds k0 from J = {Jback}")
print(f"slope formula: J=20 {slope(Eh, 20):.4e}, J=100 {slope(Eh, 100):.4e}")
print(f"J=100 k_act/k(K=0): sum {dip_sum:.4f}, sqrt(a Tt/(at T)) {dip:.4f}")
for J in (20, 60, 100): print(f"E low J={J}: k/k0 active {kl[J]/kl[0]:.4f}, K=0 {kad(El, J, 0)/kl[0]:.4f}")
print(f"crossover K=0, quantum: E* = {Eq:.0f} cm^-1 = {Eq*h*ccm*6.02214076e23/1e3:.1f} kJ/mol".replace("  ", " "))
print(f"classical energies where dk/dJ changes sign: K=0 or large-J active {Ec_large:.0f}, small-J active {Ec_small:.0f} cm^-1")
print(f"classical frequency factor = {nucl:.4e} s^-1")
print(f"cone K^2/X: quantum {cone_q:.5f}, classical {cone_c:.5f}")
print(f"cone half-width about perpendicular = {np.degrees(np.arcsin(sqrt(cone_q))):.2f} deg")
print(f"J=60: largest |K| with k>k0 = {int(np.abs(K[kk*kh[60] > k0]).max())}")
print(f"J=60: k_act = {kh[60]:.4e} s^-1, k(K=0)/k_act = {kk[60]:.4f}, Var(k)/k_act^2 = {var:.4f}")
print(f"J=60: closed for |K| >= {int(np.abs(K[shut]).min())}, closed population = {p[shut].sum():.4f}")
for gam in lam: print(f"J=60: gamma/k_act = {gam:g}: lambda/k_act = {lam[gam]:.4f}")
print(f"oblate C,B,Ct,Bt = {obl} cm^-1: slope J=60 {slope(Eh, 60, obl):.4e}, k/k0 = {kact(Eh, 60, obl)/k0:.4f}")
print(f"variational model: D = {D:.0f} cm^-1, alpha = {al}, cb = {cb} (r in units of r_e)")
print(f"r*(J=0) = {r0:.4f}, r*(J=100) = {r1:.4f}, dlnN/dX(J=100) = {env:.4e}")
print(f"random classical draws: {up} faster, {down} slower")
print("all good")
```

Printed output:

```
A,B,At,Bt = 5.0,0.4,5.0,0.15 cm^-1; a,at = 4.60,4.85 cm^-1
E0 = 20000, sigma = 300, E high = 35000, E low = 24000 cm^-1
reactant modes (cm^-1): 3000 3000 2900 1400 1400 1300 1000 1000 700
TS modes (cm^-1): 3000 3000 2900 1400 1400 1000 400 400
c = 2.997925e+10 cm/s, hc/kB = 1.43878 cm K
Bt/B = 0.3750; (At+2Bt)/(A+2B) = 0.9138
states up to 6000 cm^-1: reactant 629, TS 1360
E=35000: Nt = 1.2988e+05, rho = 5801.5 per cm^-1, k(J=0) = 6.7116e+11 s^-1
E=35000: beta = 1.8869e-04 cm, betat = 3.8256e-04 cm
E=35000: T = 7625 K, Tt = 3761 K, Tt/T = 0.4932, tau = 0.4286
E=24000: Nt = 263.89, rho = 521.83 per cm^-1, k(J=0) = 1.5160e+10 s^-1
E=24000: beta = 2.5602e-04 cm, betat = 9.0199e-04 cm
E=24000: T = 5620 K, Tt = 1595 K, Tt/T = 0.2838, tau = 0.1667
broadening bias on k at E high, locally exponential counts = 1.0050
lifetime 1/k(J=0) at E high = 1.4900 ps
small-J slope dlnk/dX: active -3.1106e-04, K=0 1.8092e-05
E high J=20: BX = 168 cm^-1, k/k0 active 0.8908, K=0 1.0077
E high J=40: BX = 656 cm^-1, k/k0 active 0.7485, K=0 1.0306
E high J=60: BX = 1464 cm^-1, k/k0 active 0.7355, K=0 1.0706
E high J=100: BX = 4040 cm^-1, k/k0 active 0.8426, K=0 1.2202
E high J=150: BX = 9060 cm^-1, k/k0 active 1.1602, K=0 1.6520
E high J=200: BX = 16080 cm^-1, k/k0 active 2.1421, K=0 2.9533
E high J=K=20: k/k0 = 0.6576
E high J=K=40: k/k0 = 0.1055
active minimum: J = 51, k = 4.8904e+11 s^-1, k/k0 = 0.7287
active k exceeds k0 from J = 131
slope formula: J=20 -2.3887e-04, J=100 2.2656e-05
J=100 k_act/k(K=0): sum 0.6905, sqrt(a Tt/(at T)) 0.6918
E low J=20: k/k0 active 0.6931, K=0 0.9863
E low J=60: k/k0 active 0.4445, K=0 0.8804
E low J=100: k/k0 active 0.3180, K=0 0.6544
crossover K=0, quantum: E* = 27663 cm^-1 = 330.9 kJ/mol
classical energies where dk/dJ changes sign: K=0 or large-J active 32000, small-J active 232000 cm^-1
classical frequency factor = 1.7051e+14 s^-1
cone K^2/X: quantum 0.01832, classical 0.00744
cone half-width about perpendicular = 7.78 deg
J=60: largest |K| with k>k0 = 8
J=60: k_act = 4.9365e+11 s^-1, k(K=0)/k_act = 1.4556, Var(k)/k_act^2 = 0.1909
J=60: closed for |K| >= 55, closed population = 0.0052
J=60: gamma/k_act = 0.1: lambda/k_act = 0.0990
J=60: gamma/k_act = 1: lambda/k_act = 0.7372
J=60: gamma/k_act = 10: lambda/k_act = 0.9802
J=60: gamma/k_act = 1000: lambda/k_act = 0.9998
oblate C,B,Ct,Bt = (0.2, 0.4, 0.15, 0.3) cm^-1: slope J=60 -3.4745e-05, k/k0 = 0.8837
variational model: D = 22000 cm^-1, alpha = 3.0, cb = 1.5 (r in units of r_e)
r*(J=0) = 2.0388, r*(J=100) = 1.9956, dlnN/dX(J=100) = -5.6788e-05
random classical draws: 1166 faster, 2818 slower
all good
```
